# The Goldhammer-Herzfeld criterion tested with free-atom polarizabilities: a program that tests the result

```python
# Goldhammer-Herzfeld criterion: an element is called a metal if R/V > 1, where
#   R = (4 pi/3) N_A alpha  (molar refractivity, static limit, Gaussian units)
#   V = M/rho               (molar volume of atoms)
# alpha: free-atom static polarizability, M: molar mass, rho: ordinary density.
# The threshold comes from the Lorentz local field 4 pi P/3, tested by a dipole sum.
# alpha is found from ROHF energies in a weak field: E(F) = E(0) - alpha F^2/2.
import numpy as np
from scipy import constants, linalg
from scipy.optimize import brentq
from pyscf import gto, scf, cc
from pyscf.data import elements
from pyscf.scf.rohf import ROHF

FIELD = 0.002  # atomic units
BOHR_CM = constants.physical_constants["Bohr radius"][0] * 100
BOHR_ANGSTROM = BOHR_CM * 1e8
REFRACTIVITY = 4 * np.pi / 3 * constants.N_A * BOHR_CM**3  # cm^3/mol per a0^3


def needle_sums(radius=8, half_length=300):
    """Field at the centre of a simple cubic needle of unit dipoles along z."""
    side = np.arange(-radius, radius + 1)
    x, y, z = np.meshgrid(side, side, np.arange(-half_length, half_length + 1),
                          indexing="ij")
    keep = (x**2 + y**2 <= radius**2) & (x**2 + y**2 + z**2 > 0)
    x, y, z = x[keep], y[keep], z[keep].astype(float)
    r2 = x**2 + y**2 + z**2
    dipole_field = (3 * z**2 - r2) / r2**2.5
    chain_sign = 1 - 2 * ((x + y) % 2)
    return dipole_field.sum(), (chain_sign * dipole_field).sum()


def open_shell_states(l, n):
    """Weighted real orbital occupations of the ground term, field along z."""
    if n == 0:
        return [(1.0, {})]
    if l == 0:
        return [(1.0, {(0, "z"): [1]})]
    if l == 2:  # d8: both holes in e_g, a pure triplet F state
        return [(1.0, {(2, "z"): [1, 1], (2, "x"): [2],
                       (2, "y"): [2], (2, "xy"): [2]})]
    if n == 3:
        return [(1.0, {(1, k): [1] for k in "xyz"})]
    odd, rest = {1: (1, 0), 2: (0, 1), 4: (2, 1), 5: (1, 2)}[n]
    return [(w, {(1, k): [odd if k == axis else rest] for k in "xyz"})
            for w, axis in ((1 / 3, "z"), (2 / 3, "x"))]


def reflection_class(m):
    """Class of a real harmonic under x -> -x and y -> -y."""
    if m % 2:
        return "x" if m > 0 else "y"
    return "z" if m >= 0 else "xy"


COMPONENTS = {(0, "z"): 1, (1, "z"): 1, (1, "x"): 1, (1, "y"): 1,
              (2, "z"): 2, (2, "x"): 1, (2, "y"): 1, (2, "xy"): 1}


def ccsd_energy(mf, hcore, frozen):
    order = np.lexsort((mf.mo_energy, -mf.mo_occ))
    c, occ, e = mf.mo_coeff[:, order], mf.mo_occ[order], mf.mo_energy[order]
    reference = scf.UHF(mf.mol)
    reference.chkfile = None
    reference._eri = mf._eri  # integrals in memory, so no disk file is used
    reference.get_hcore = lambda *args: hcore
    reference.mo_coeff = np.array([c, c])
    reference.mo_occ = np.array([occ > 0, occ == 2]).astype(float)
    reference.mo_energy = np.array([e, e])
    reference.e_tot, reference.converged = mf.e_tot, True
    solver = cc.UCCSD(reference, frozen=frozen)
    solver.incore_complete = True
    solver.conv_tol, solver.conv_tol_normt, solver.max_cycle = 1e-9, 1e-6, 100
    solver.kernel()
    assert solver.converged
    return mf.e_tot + solver.e_corr


def polarizability(symbol, closed, l_open=0, n_open=0, field=FIELD, frozen=None):
    """alpha in a0^3 from energy, from dipole and (if frozen is set) from CCSD."""
    spin = min(n_open, 2 * (2 * l_open + 1) - n_open)
    ecp = {symbol: "def2-svp"} if symbol in ("Sb", "Bi") else {}
    mol = gto.M(atom=symbol, basis="def2-tzvppd", ecp=ecp, spin=spin, verbose=0)
    mol.incore_anyway = True
    ao_l, ao_class = [], []
    for shell in range(mol.nbas):
        l = mol.bas_angular(shell)
        m_values = [1, -1, 0] if l == 1 else list(range(-l, l + 1))
        for _ in range(mol.bas_nctr(shell)):
            ao_l += [l] * len(m_values)
            ao_class += [reflection_class(m) for m in m_values]
    ao_l, ao_class = np.array(ao_l), np.array(ao_class)
    blocks = [np.where(ao_class == k)[0] for k in ("z", "x", "y", "xy")]
    blocks = [b for b in blocks if len(b)]
    mo_class = np.concatenate([ao_class[b] for b in blocks])
    overlap = mol.intor("int1e_ovlp")
    z_matrix = mol.intor("int1e_r")[2]
    mf = ROHF(mol)
    mf.chkfile = None
    mf._eri = mol.intor("int2e", aosym="s8")
    mf.conv_tol, mf.conv_tol_grad, mf.max_cycle = 1e-10, 1e-6, 100
    bare = mf.get_hcore()
    state = {}

    def block_eig(fock, s, *args, **kwargs):
        fock, s = np.asarray(fock), np.asarray(s)
        energies, coefficients, start = [], np.zeros_like(s), 0
        for b in blocks:
            e, c = linalg.eigh(fock[np.ix_(b, b)], s[np.ix_(b, b)])
            coefficients[b, start:start + len(b)] = c
            energies.append(e)
            start += len(b)
        return np.concatenate(energies), coefficients

    def fixed_occ(mo_energy=None, mo_coeff=None):
        e = mf.mo_energy if mo_energy is None else mo_energy
        c = np.asarray(mf.mo_coeff if mo_coeff is None else mo_coeff)
        population = c * (overlap @ c)
        mo_l = np.argmax([population[ao_l == l].sum(axis=0)
                          for l in range(ao_l.max() + 1)], axis=0)
        occ = np.zeros(len(e))
        for (l, k), number in COMPONENTS.items():
            wanted = [2] * (closed[l] * number) + state["open"].get((l, k), [])
            if wanted:
                found = np.where((mo_l == l) & (mo_class == k))[0]
                found = found[np.argsort(e[found])]
                occ[found[:len(wanted)]] = wanted
        return occ

    mf.eig, mf.get_occ = block_eig, fixed_occ

    def solve(strength, guess=None):
        hcore = bare + strength * z_matrix
        mf.get_hcore = lambda *args: hcore
        mf.kernel(dm0=guess)
        if not mf.converged:
            mf.level_shift, mf.max_cycle = 0.5, 300
            mf.kernel(dm0=mf.make_rdm1())
            mf.level_shift, mf.max_cycle = 0, 100
        assert mf.converged, symbol
        assert abs(mf.mo_occ.sum() - mol.nelectron) < 1e-12, symbol
        correlated = ccsd_energy(mf, hcore, frozen) if frozen else np.nan
        density = np.asarray(mf.make_rdm1())
        mean_z = np.einsum("sij,ji->", density, z_matrix)
        return mf.e_tot, mean_z, correlated, density

    result = np.zeros(3)
    for weight, occupations in open_shell_states(l_open, n_open):
        state["open"] = occupations
        e0, _, c0, density = solve(0.0)
        e1, mean_z, c1, _ = solve(field, density)
        result += weight * np.array([2 * (e0 - e1) / field**2, -mean_z / field,
                                     2 * (c0 - c1) / field**2])
    return result


# Local field, dielectric constant and soft mode from the explicit dipole sum.
uniform_sum, alternating_sum = needle_sums()
assert abs(uniform_sum / (4 * np.pi / 3) - 1) < 0.003  # finite needle ends
assert alternating_sum > uniform_sum
x_test = 0.5
alpha_test = 3 * x_test / (4 * np.pi)
epsilon_sum = 1 + 4 * np.pi * alpha_test / (1 - alpha_test * uniform_sum)
epsilon_formula = (1 + 2 * x_test) / (1 - x_test)
assert abs(epsilon_sum / epsilon_formula - 1) < 0.005


def inverse_epsilon(w, x0=0.75):
    x = x0 / (1 - w**2)
    return (1 - x) / (1 + 2 * x)


soft_pole = brentq(inverse_epsilon, 0, 0.9)
soft_sum = np.sqrt(1 - 0.75 * 3 / (4 * np.pi) * uniform_sum)
assert abs(soft_pole - soft_sum) < 0.005

# Closed s, p, d shells; open-shell l and electron number. Sb and Bi: valence only.
ATOMS = {
    "Li": ((1, 0, 0), 0, 1), "Be": ((2, 0, 0), 0, 0), "B": ((2, 0, 0), 1, 1),
    "C": ((2, 0, 0), 1, 2), "N": ((2, 0, 0), 1, 3), "O": ((2, 0, 0), 1, 4),
    "Na": ((2, 1, 0), 0, 1), "Mg": ((3, 1, 0), 0, 0), "Al": ((3, 1, 0), 1, 1),
    "Si": ((3, 1, 0), 1, 2), "P": ((3, 1, 0), 1, 3), "S": ((3, 1, 0), 1, 4),
    "Cl": ((3, 1, 0), 1, 5), "Ni": ((4, 2, 0), 2, 8), "Cu": ((3, 2, 1), 0, 1),
    "Zn": ((4, 2, 1), 0, 0), "Ge": ((4, 2, 1), 1, 2), "As": ((4, 2, 1), 1, 3),
    "Sb": ((2, 1, 1), 1, 3), "Bi": ((2, 1, 1), 1, 3)}
FROZEN = {"Mg": 5, "Si": 5, "Bi": 9}

hydrogen = polarizability("H", (0, 0, 0), 0, 1)[0]
assert abs(hydrogen / 4.5 - 1) < 0.05  # finite basis against the exact value
alphas, correlated_alphas = {}, {}
for name, (closed, l_open, n_open) in ATOMS.items():
    from_energy, from_dipole, from_ccsd = polarizability(
        name, closed, l_open, n_open, frozen=FROZEN.get(name))
    assert from_energy > 0 and abs(from_dipole / from_energy - 1) < 0.01, name
    alphas[name] = from_energy
    if name in FROZEN:
        correlated_alphas[name] = from_ccsd
sodium_half_field = polarizability("Na", *ATOMS["Na"], field=FIELD / 2)[0]
assert abs(sodium_half_field / alphas["Na"] - 1) < 0.01

# Rough two-figure densities in g/cm^3; last entry: metal or semimetal in reality.
SAMPLES = [
    ("Li", "Li", 0.53, True), ("Be", "Be", 1.8, True), ("B", "B", 2.3, False),
    ("C diamond", "C", 3.5, False), ("C graphite", "C", 2.3, True),
    ("N liquid", "N", 0.81, False), ("O liquid", "O", 1.1, False),
    ("Na", "Na", 0.97, True), ("Mg", "Mg", 1.7, True), ("Al", "Al", 2.7, True),
    ("Si", "Si", 2.3, False), ("P white", "P", 1.8, False),
    ("S", "S", 2.1, False), ("Cl liquid", "Cl", 1.6, False),
    ("Ni", "Ni", 8.9, True), ("Cu", "Cu", 9.0, True), ("Zn", "Zn", 7.1, True),
    ("Ge", "Ge", 5.3, False), ("As", "As", 5.7, True), ("Sb", "Sb", 6.7, True),
    ("Bi", "Bi", 9.8, True)]


def molar_mass(symbol):
    return elements.MASSES[elements.charge(symbol)]


print(f"Needle sum, parallel dipoles (1/a^3): {uniform_sum:.3f}")
print(f"Lorentz value 4 pi/3 (1/a^3): {4 * np.pi / 3:.3f}")
print(f"Needle sum, alternating chains (1/a^3): {alternating_sum:.3f}")
print(f"R/V at alternating-chain instability: "
      f"{4 * np.pi / 3 / alternating_sum:.3f}")
print(f"epsilon at R/V = {x_test}: sum {epsilon_sum:.3f}, "
      f"formula {epsilon_formula:.3f}")
print(f"omega_T/omega_0 at R/V = 0.75: pole {soft_pole:.3f}, sum {soft_sum:.3f}")
print(f"H polarizability (a0^3): {hydrogen:.3f}; exact 9/2")
print(f"R per unit alpha (cm^3/mol per A^3): "
      f"{REFRACTIVITY / BOHR_ANGSTROM**3:.4f}")
print("Density inputs are rough; alpha is ROHF/def2-TZVPPD")
print("sample      rho g/cm3  V cm3/mol alpha A^3 R cm3/mol  R/V  real  called")
ratios, volumes = {}, {}
for label, symbol, density, conducts in SAMPLES:
    volume = molar_mass(symbol) / density
    refractivity = REFRACTIVITY * alphas[symbol]
    ratio = refractivity / volume
    ratios[label], volumes[label] = ratio, volume
    print(f"{label:11s} {density:8.2f} {volume:10.2f} "
          f"{alphas[symbol] * BOHR_ANGSTROM**3:9.2f} {refractivity:9.2f} "
          f"{ratio:6.2f}  {'metal' if conducts else 'non':5s} "
          f"{'metal' if ratio > 1 else 'non'}")

false_metals = [s[0] for s in SAMPLES if ratios[s[0]] > 1 and not s[3]]
missed_metals = [s[0] for s in SAMPLES if ratios[s[0]] <= 1 and s[3]]
right = len(SAMPLES) - len(false_metals) - len(missed_metals)
print(f"Correct: {right} of {len(SAMPLES)} samples")
print("Nonmetals called metals:", ", ".join(false_metals) or "none")
print("Metals or semimetals missed:", ", ".join(missed_metals) or "none")
print(f"Smallest R/V among real metals and semimetals: "
      f"{min(ratios[s[0]] for s in SAMPLES if s[3]):.2f}")
print(f"Largest R/V among real nonmetals: "
      f"{max(ratios[s[0]] for s in SAMPLES if not s[3]):.2f}")
for name, alpha in correlated_alphas.items():
    ratio = REFRACTIVITY * alpha / volumes[name]
    assert (ratio > 1) == (ratios[name] > 1), name
    print(f"{name} with CCSD: alpha {alpha * BOHR_ANGSTROM**3:.2f} A^3, "
          f"R/V {ratio:.2f}")
nickel_mass = molar_mass("Ni")
print(f"Ni molar mass (g/mol): {nickel_mass:.2f}")
print(f"Ni alpha (a0^3): {alphas['Ni']:.2f}")
print(f"Ni critical density M/R (g/cm^3): "
      f"{nickel_mass / (REFRACTIVITY * alphas['Ni']):.2f}")
print("verified")
```

Running it gives:

```
Needle sum, parallel dipoles (1/a^3): 4.184
Lorentz value 4 pi/3 (1/a^3): 4.189
Needle sum, alternating chains (1/a^3): 5.353
R/V at alternating-chain instability: 0.782
epsilon at R/V = 0.5: sum 3.997, formula 4.000
omega_T/omega_0 at R/V = 0.75: pole 0.500, sum 0.501
H polarizability (a0^3): 4.445; exact 9/2
R per unit alpha (cm^3/mol per A^3): 2.5225
Density inputs are rough; alpha is ROHF/def2-TZVPPD
sample      rho g/cm3  V cm3/mol alpha A^3 R cm3/mol  R/V  real  called
Li              0.53      13.09     24.63     62.13   4.75  metal metal
Be              1.80       5.01      6.75     17.04   3.40  metal metal
B               2.30       4.70      3.24      8.18   1.74  non   metal
C diamond       3.50       3.43      1.77      4.47   1.30  non   metal
C graphite      2.30       5.22      1.77      4.47   0.86  metal non
N liquid        0.81      17.29      1.08      2.72   0.16  non   non
O liquid        1.10      14.54      0.70      1.77   0.12  non   non
Na              0.97      23.70     28.39     71.61   3.02  metal metal
Mg              1.70      14.30     12.05     30.40   2.13  metal metal
Al              2.70       9.99      8.88     22.39   2.24  metal metal
Si              2.30      12.21      5.65     14.26   1.17  non   metal
P white         1.80      17.21      3.73      9.40   0.55  non   non
S               2.10      15.27      2.84      7.16   0.47  non   non
Cl liquid       1.60      22.16      2.11      5.32   0.24  non   non
Ni              8.90       6.59      9.47     23.89   3.62  metal metal
Cu              9.00       7.06     11.23     28.33   4.01  metal metal
Zn              7.10       9.21      7.89     19.91   2.16  metal metal
Ge              5.30      13.70      5.78     14.57   1.06  non   metal
As              5.70      13.14      4.36     11.00   0.84  metal non
Sb              6.70      18.17      6.53     16.47   0.91  metal non
Bi              9.80      21.32      7.42     18.72   0.88  metal non
Correct: 13 of 21 samples
Nonmetals called metals: B, C diamond, Si, Ge
Metals or semimetals missed: C graphite, As, Sb, Bi
Smallest R/V among real metals and semimetals: 0.84
Largest R/V among real nonmetals: 1.74
Mg with CCSD: alpha 11.16 A^3, R/V 1.97
Si with CCSD: alpha 5.39 A^3, R/V 1.11
Bi with CCSD: alpha 7.40 A^3, R/V 0.88
Ni molar mass (g/mol): 58.69
Ni alpha (a0^3): 63.90
Ni critical density M/R (g/cm^3): 2.46
verified
```
